# Centre-of-mass coupling of hydrogen in a uniform magnetic field: a program that tests the result

```python
# Hydrogen (spinless, nonrelativistic) in a uniform field B along z. Rydberg units:
# hbar=1, me=1/2, e^2=2; g = e B a0^2/hbar; r = r_e - r_p; M, mu total/reduced mass.
# Under test: the pseudomomentum K = sum(pi_i + q_i B x r_i) is conserved, the total
# momentum is not; the internal Hamiltonian is
#   H_K = (p + beta g x r/2)^2/(2mu) + V_K,  V_K = (K + g x r)^2/(2M) - 2/r,
# beta=(mp-me)/M. For K along y: Stark force F=K g/M, Mperp=M/(1-alpha g^2/M),
# outer well at x=-s0 for K>Kc=(27 M g/2)^(1/3), modes w+,w-,wz, drift 2/(g s0^2),
# threshold g/(2mu) independent of K.
import numpy as np, sympy as sp
from math import factorial, pi
from scipy import constants as C
from scipy.linalg import eigh, block_diag
from scipy.optimize import brentq

pc = lambda k: C.physical_constants[k][0]
a0, Ry = pc('Bohr radius'), pc('Rydberg constant times hc in J')
B0, v0 = C.hbar/(C.e*a0**2), a0*Ry/C.hbar
me = 0.5; mp = me*C.m_p/C.m_e
M = me+mp; mu = me*mp/M; beta = (mp-me)/M
def out(l, v, u, f='.6g'): print(f"{l} = {v:{f}} {u}")

# ---------- operator identities on explicit functions ----------
R_ = sp.Rational; I = sp.I
r1, r2, r = sp.symbols('x1 y1 z1'), sp.symbols('x2 y2 z2'), sp.symbols('x y z')
m1, m2, Bs = R_(1, 2), R_(7, 3), R_(3, 4)
pt = dict(zip(r1+r2, [R_(1, 3), R_(-2, 5), R_(1, 2), R_(-1, 4), R_(3, 7), R_(-1, 5)]))
num = lambda e: complex(e.subs(pt).evalf(30))
zx = lambda v: (-Bs*v[1], Bs*v[0], 0)
Vs = -2/sp.sqrt(sum((a-b)**2 for a, b in zip(r1, r2)))
def ops(gauge, q2):
    A = (lambda v: [c*R_(1, 2) for c in zx(v)]) if gauge == 'sym' else (lambda v: [0, Bs*v[0], 0])
    kin = lambda v, q: (lambda k, f: -I*sp.diff(f, v[k]) - q*A(v)[k]*f)
    p1, p2 = kin(r1, -1), kin(r2, q2)
    H = lambda f: sum(p1(k, p1(k, f))/(2*m1)+p2(k, p2(k, f))/(2*m2) for k in range(3))+Vs*f
    Pi = lambda k, f: p1(k, f)+p2(k, f)
    K = lambda k, f: Pi(k, f)+(-zx(r1)[k]+q2*zx(r2)[k])*f
    return p1, p2, H, Pi, K
f = 1+r1[0]*r2[1]**2+r1[1]**3*r1[2]+r2[0]**2*r2[2]*r1[1]+2*r1[0]**2*r2[0]+r2[1]
for gauge in ('sym', 'landau'):
    for q2 in (1, 2):
        p1, p2, H, Pi, K = ops(gauge, q2)
        Hf = H(f)
        for k in range(3):
            assert abs(num(H(K(k, f))-K(k, Hf))) < 1e-20
        assert abs(num(K(0, K(1, f))-K(1, K(0, f))+I*Bs*(q2-1)*f)) < 1e-20
p1, p2, H, Pi, K = ops('sym', 1)
vrel = [p1(k, f)/m1-p2(k, f)/m2 for k in range(3)]
for k in range(2):
    dPi = num(I*(H(Pi(k, f))-Pi(k, H(f))))
    assert abs(dPi-num(zx(vrel)[k])) < 1e-20 and abs(dPi) > 1e-2
    Pc = lambda h: -I*(sp.diff(h, r1[k])+sp.diff(h, r2[k]))
    assert abs(num(H(Pc(f))-Pc(H(f)))) > 1e-2          # canonical P not conserved
Ks = (R_(2, 3), R_(-5, 4), R_(3, 5)); Ms = m1+m2; mus = m1*m2/Ms; bs = (m2-m1)/Ms
psi = (1+r[0]+2*r[1]*r[2]+r[0]**2*r[1])*sp.exp(-sum(c**2 for c in r)/3)
rel = {r[k]: r1[k]-r2[k] for k in range(3)}
phase = sp.exp(I*sum((Ks[k]+zx(r)[k]*R_(1, 2)).subs(rel)*(m1*r1[k]+m2*r2[k])/Ms for k in range(3)))
pr = lambda k, h: -I*sp.diff(h, r[k])+bs*zx(r)[k]*h/2
HK = sum(pr(k, pr(k, psi))/(2*mus)+(Ks[k]+zx(r)[k])**2*psi/(2*Ms) for k in range(3)) \
    - 2*psi/sp.sqrt(sum(c**2 for c in r))
Psi = phase*psi.subs(rel)
assert abs(num(H(Psi)-phase*HK.subs(rel))) < 1e-20
for k in range(3):
    assert abs(num(K(k, Psi)-Ks[k]*Psi)) < 1e-20

# ---------- outer well: formulas ----------
VK = lambda x, y, z, g, K: ((g*y)**2+(K+g*x)**2)/(2*M)-2/np.sqrt(x*x+y*y+z*z)
Kc = lambda g: (27*M*g/2)**(1/3)
def roots(g, K):
    th = np.arccos(1-2*(Kc(g)/K)**3)
    return [K/(3*g)*(1+2*np.cos((th-2*pi*j)/3)) for j in (0, 1)]
def harm(g, K):
    s = roots(g, K)[0]
    wx2, wy2, wz = (g*g/M-4/s**3)/mu, (g*g/M+2/s**3)/mu, np.sqrt(2/s**3/mu)
    S = wx2+wy2+(beta*g/mu)**2
    wp = np.sqrt((S+np.sqrt(S*S-4*wx2*wy2))/2); wm = np.sqrt(wx2*wy2)/wp
    return s, wp, wm, wz, VK(-s, 0, 0, g, K)+(wp+wm+wz)/2
slope = lambda s, g, K: VK(-(s+1e-30j), 0, 0, g, K).imag/1e-30
for g in (1e-5, 1.0):
    low = lambda K: slope(np.linspace(0.2, 1, 20001)*K/g, g, K).min()
    assert abs(brentq(low, 0.5*Kc(g), 2*Kc(g), xtol=1e-12)/Kc(g)-1) < 1e-6
    K_ = 1.3*Kc(g); mid = 2*K_/(3*g); so, ss = roots(g, K_)
    assert abs(brentq(slope, mid, 2*mid, args=(g, K_))/so-1) < 1e-9
    assert abs(brentq(slope, mid/100, mid, args=(g, K_))/ss-1) < 1e-9

def two_body_modes(g, s):   # unreduced Lorentz equations linearized at the steady drift
    def rhs(u):
        x, ve, vp = u[:3], u[3:6]*g, u[6:]*g
        Fc = 2*x/(x@x)**1.5; cr = lambda v: g*np.array([-v[1], v[0], 0*v[0]])
        return np.concatenate([ve-vp, (cr(ve)-Fc)/me/g, (Fc-cr(vp))/mp/g])
    v = 2/(g*s*s); u = np.array([-s, 0, 0, 0, v/g, 0, 0, v/g, 0], complex)
    assert abs(rhs(u)).max() < 1e-12*v
    J = np.array([rhs(u+1e-30j*e).imag/1e-30 for e in np.eye(9)]).T
    return v, np.linalg.eigvals(J)

def ho(N):
    a = np.diag(np.sqrt(np.arange(1, N)), 1)
    return a.T, (a+a.T)/2**.5, (a-a.T)/(1j*2**.5)
def outer(g, K, Na, Nb, Nz):   # 3D diagonalization around x=-s0 with the full V_K
    s, _, _, wz, _ = harm(g, K); l, lz = np.sqrt(2/g), (mu*wz)**-.5
    N = Na+Nb+8; ad, X, P = ho(N); E1 = np.eye(N)
    ax, ay = np.kron(ad, E1), np.kron(E1, ad)
    ap, am = (ax+1j*ay)/2**.5, (ax-1j*ay)/2**.5
    W = []; v = np.zeros(N*N, complex); v[0] = 1
    for i in range(Na+1):
        w = v.copy()
        for j in range(Nb+1):
            W.append(w/np.linalg.norm(w)); w = am@W[-1]
        v = ap@v
    W = np.array(W).T
    Yx = (np.kron(P, E1)/l-beta*g*l/2*np.kron(E1, X))@W
    Yy = (np.kron(E1, P)/l+beta*g*l/2*np.kron(X, E1))@W
    T = (Yx.conj().T@Yx+Yy.conj().T@Yy)/(2*mu)
    xg, U = eigh(X); Wg = np.kron(U, U).T@W
    xx, yy = np.repeat(xg, N)*l-s, np.tile(xg, N)*l
    zg, Uz = eigh(ho(Nz)[1]); Uz = Uz*np.sign(Uz[0]); Pz = ho(Nz+1)[2]
    Tz = Uz.T@(Pz@Pz).real[:Nz, :Nz]@Uz/(2*mu*lz*lz)
    Hm = np.kron(Tz, np.eye(len(T)))+block_diag(
        *[T+Wg.conj().T@(VK(xx, yy, z*lz, g, K)[:, None]*Wg) for z in zg])
    E, V = eigh(Hm); V3 = V.reshape(Nz, len(T), -1)
    return E, np.einsum('abn,abn->n', V3.conj(), V3[::-1]).real

# ---------- inner well: basis rho^|m| e^{im phi} exp(-a rho^2 - b z^2) ----------
t = np.exp(np.arange(-36, 22, 0.3)); wt = 0.3*t
def series(lo, ratio, top, k0=0):
    return lo*ratio**np.arange(k0, int(np.log(top/lo)/np.log(ratio))+2)
def inner(g, al, bl, ms, top, coul=1.0):
    blk = {}
    for m in ms:
        a, b = (al, bl) if m == 0 else (al[al < top/30], bl[bl < top/30])
        n = abs(m); A, B = a[:, None]+a, b[:, None]+b
        Sa, Sb = pi*factorial(n)/A**(n+1), np.sqrt(pi/B); S = np.kron(Sa, Sb)
        Hm = np.kron(Sa*(n+1)/A*(4*np.outer(a, a)/(2*mu)+g*g/(8*mu)), Sb) \
            + np.kron(Sa, Sb*np.outer(b, b)/B/mu)+beta*g*m/(2*mu)*S
        Ca = pi*factorial(n)/(A.reshape(-1, 1)+t*t)**(n+1)*wt
        Cb = 2/np.sqrt(B.reshape(-1, 1)+t*t)
        Co = (Ca@Cb.T).reshape(len(a), len(a), len(b), len(b)).transpose(0, 2, 1, 3)
        Hm = Hm-2*coul*Co.reshape(S.shape)
        d = np.diag(S)**-.5; w, U = eigh(S*np.outer(d, d)); kp = w > 1e-9
        Xo = d[:, None]*U[:, kp]/np.sqrt(w[kp]); E, V = eigh(Xo.T@Hm@Xo)
        kp = E < 40*max(1, g); blk[m] = (a, b, E[kp], (Xo@V)[:, kp])
    E = np.concatenate([blk[m][2] for m in ms])
    o = np.cumsum([0]+[len(blk[m][2]) for m in ms]); X = np.zeros((len(E), len(E)))
    for i, m in enumerate(ms[:-1]):
        (a, b, _, c), (a2, b2, _, c2) = blk[m], blk[m+1]; k = max(abs(m), abs(m+1))
        x = np.kron(pi*factorial(k)/2/(a[:, None]+a2)**(k+1), np.sqrt(pi/(b[:, None]+b2)))
        X[o[i]:o[i+1], o[i+1]:o[i+2]] = c.T@x@c2
    X = X+X.T; i0 = o[ms.index(0)]; dE = E-E[i0]; dE[i0] = np.inf
    EK = lambda K: K*K/(2*M)+eigh(np.diag(E)+K*g/M*X, eigvals_only=True, subset_by_index=[0, 0])[0]
    return E[i0], 2*np.sum(X[i0]**2/dE), EK
bl = series(0.01, 2.4, 800)
E00, al0, _ = inner(0.0, bl, bl, [-1, 0, 1], 800)
assert abs(E00+2*mu) < 5e-5 and abs(al0/(2.25/(2*mu)**3)-1) < 1e-3
dia = inner(0.05, bl, bl, [0], 800)[0]-E00
assert abs(dia/(0.05**2/(4*mu*(2*mu)**2))-1) < 1e-2      # next order is O(g^4)
mlist = list(range(-5, 3))
Ef, af, EKf = inner(1.0, series(.25, 2.2, 800, -2), np.array([0.1]), mlist, 800, 0.0)
assert abs(af/M-1) < 1e-8 and abs(EKf(0.5)-Ef) < 1e-8     # free pair: no K dependence

out("M", M, "Ry mass unit (2 me)", '.7g'); out("mu", mu, "Ry mass unit", '.7g')
out("beta", beta, "", '.7g'); out("field unit B0", B0, "T"); out("velocity unit", v0, "m/s")
out("g=0 basis E0", E00, "Ry"); out("g=0 exact E0", -2*mu, "Ry")
out("g=0 basis alpha", al0, "bohr^2/Ry", '.5g'); out("g=0 exact alpha", 2.25/(2*mu)**3, "bohr^2/Ry", '.5g')

# ---------- example (a) ----------
g, K = 1e-5, 0.6
s, wp, wm, wz, Eh = harm(g, K); ss = roots(g, K)[1]; eps = 1/(mu*wz*s*s)
v, ev = two_body_modes(g, s)
assert abs((M*v+g*s)/K-1) < 1e-12 and abs(ev.real).max() < 1e-12
assert np.allclose(np.sort(ev.imag[ev.imag > 1e-12]), np.sort([wp, wm, wz]), rtol=1e-6, atol=0)
assert two_body_modes(g, ss)[1].real.max() > 1e-10        # saddle is unstable
E, par = outer(g, K, 3, 14, 10); d = E-E[0]
qm, qz, qp = d[1], d[par < -0.5][0], d[d > wp/2][0]
assert abs(E[0]-Eh) < eps*wz and abs(qm/wm-1) < 2*eps and abs(qz/wz-1) < 2*eps
assert abs((qp-g/me)/(wp-g/me)-1) < 5*eps
vq = (outer(g, K+1e-4, 1, 12, 8)[0][0]-outer(g, K-1e-4, 1, 12, 8)[0][0])/2e-4
assert abs(vq/v-1) < 2*eps
print(f"(a) g = {g:g}, K = {K:g} 1/bohr, B = {g*B0:.4f} T")
out("Kc", Kc(g), "1/bohr"); out("Kc/M", Kc(g)/M*v0, "m/s", '.4g')
out("F", K*g/M, "Ry/bohr"); out("K^2/2M", K*K/(2*M), "Ry"); out("K/g", K/g, "bohr")
print(f"s0 = {s:.6g} bohr = {s*a0*1e6:.4f} micrometre"); out("saddle s", ss, "bohr")
out("V min", VK(-s, 0, 0, g, K), "Ry"); out("barrier", VK(-ss, 0, 0, g, K)-VK(-s, 0, 0, g, K), "Ry")
print(f"kx, ky, kz = {g*g/M-4/s**3:.5e}, {g*g/M+2/s**3:.5e}, {2/s**3:.5e} Ry/bohr^2")
print(f"g/me, g/mp = {g/me:.6e}, {g/mp:.6e} Ry")
print(f"w+ harmonic, diag = {wp:.7e}, {qp:.7e} Ry")
print(f"w- harmonic, diag = {wm:.5e}, {qm:.5e} Ry")
print(f"wz harmonic, diag = {wz:.5e}, {qz:.5e} Ry"); out("lz^2/s0^2", eps, "", '.4g')
print(f"E outer harmonic, diag = {Eh:.7e}, {E[0]:.7e} Ry"); out("threshold g/2mu", g/(2*mu), "Ry")
print(f"K/M, drift, dE/dK = {K/M*v0:.2f}, {v*v0:.2f}, {vq*v0:.2f} m/s")

# ---------- examples (b), (c) ----------
for g, top, ms, tolE in ((100.0, 8000, [-2, -1, 0, 1], 5e-3), (1.0, 800, mlist, 1e-4)):
    E0, al, EK = inner(g, series(g/4, 2.2, top, -2), series(.01, 2.4, top), ms, top)
    E0d, ald, _ = inner(g, series(g/4, 1.8, 2*top, -2), series(.01, 2.0, 2*top), [-1, 0, 1], 2*top)
    assert abs(E0-E0d) < tolE and abs(al/ald-1) < 3e-3
    Kt = 5.0; afd = 2*(E0+Kt*Kt/(2*M)-EK(Kt))/(Kt*g/M)**2
    assert abs(afd/al-1) < 1e-2                           # quartic Stark term remains
    Mp = M/(1-al*g*g/M)
    print(f"({'c' if g > 1 else 'b'}) g = {g:g}, B = {g*B0:.4g} T")
    out("E0", E0, "Ry", '.3f' if g > 1 else '.4f')
    print(f"alpha sum, from E(K=5) = {al:.4g}, {afd:.4g} bohr^2/Ry")
    out("alpha g^2/M", al*g*g/M, "", '.3g'); out("Mperp/M", Mp/M, "", '.4f')
Eo = lambda K: outer(g, K, 1, 5, 28)[0][0]
Kx = brentq(lambda K: EK(K)-Eo(K), 45, 65, xtol=1e-5)
assert abs(Eo(Kx)-outer(g, Kx, 2, 6, 34)[0][0]) < 1e-6
Kest = brentq(lambda K: E0+K*K/(2*Mp)-harm(g, K)[4], 45, 65)
assert abs(Kest/Kx-1) < 2e-3 and Kx > Kc(g)
sx = roots(g, Kx)[0]; thr = g/(2*mu)
out("threshold g/2mu", thr, "Ry"); out("Kc", Kc(g), "1/bohr", '.5g')
print(f"K* diag, estimate = {Kx:.2f}, {Kest:.2f} 1/bohr")
out("s0 at K*", sx, "bohr", '.4g'); out("E at K*", Eo(Kx), "Ry", '.5f')
out("F at K*", Kx*g/M, "Ry/bohr", '.4g'); out("g s0^2/4 at K*", g*sx*sx/4, "", '.3g')
K = 400.0; s = roots(g, K)[0]; Eb = Eo(K); asy = thr-2*g/K*(1-0.5/np.sqrt(s))
assert Eb < thr and abs((thr-Eb)/(thr-asy)-1) < 2e-3      # next term is O(1/s0)
out("K", K, "1/bohr"); out("s0", s, "bohr")
print(f"E diag, asymptote = {Eb:.6f}, {asy:.6f} Ry"); out("naive E0+K^2/2M", E0+K*K/(2*M), "Ry", '.2f')
print("success")
```

Printed output:

```
M = 918.5763 Ry mass unit (2 me)
mu = 0.4997278 Ry mass unit
beta = 0.9989114 
field unit B0 = 235052 T
velocity unit = 1.09385e+06 m/s
g=0 basis E0 = -0.999454 Ry
g=0 exact E0 = -0.999456 Ry
g=0 basis alpha = 2.2537 bohr^2/Ry
g=0 exact alpha = 2.2537 bohr^2/Ry
(a) g = 1e-05, K = 0.6 1/bohr, B = 2.3505 T
Kc = 0.498674 1/bohr
Kc/M = 593.8 m/s
F = 6.53185e-09 Ry/bohr
K^2/2M = 0.000195955 Ry
K/g = 60000 bohr
s0 = 53607 bohr = 2.8368 micrometre
saddle s = 21982.8 bohr
V min = -3.50839e-05 Ry
barrier = 2.27747e-05 Ry
kx, ky, kz = 8.28988e-14, 1.21847e-13, 1.29827e-14 Ry/bohr^2
g/me, g/mp = 2.000000e-05, 1.089234e-08 Ry
w+ harmonic, diag = 1.9999351e-05, 1.9999358e-05 Ry
w- harmonic, diag = 1.00561e-08, 1.00621e-08 Ry
wz harmonic, diag = 1.61182e-07, 1.60173e-07 Ry
lz^2/s0^2 = 0.00432 
E outer harmonic, diag = -2.4998603e-05, -2.4998822e-05 Ry
threshold g/2mu = 1.00054e-05 Ry
K/M, drift, dE/dK = 714.48, 76.13, 75.81 m/s
(c) g = 100, B = 2.351e+07 T
E0 = 92.476 Ry
alpha sum, from E(K=5) = 0.004029, 0.00403 bohr^2/Ry
alpha g^2/M = 0.0439 
Mperp/M = 1.0459 
(b) g = 1, B = 2.351e+05 T
E0 = -0.6614 Ry
alpha sum, from E(K=5) = 0.8764, 0.8764 bohr^2/Ry
alpha g^2/M = 0.000954 
Mperp/M = 1.0010 
threshold g/2mu = 1.00054 Ry
Kc = 23.146 1/bohr
K* diag, estimate = 54.71, 54.71 1/bohr
s0 at K* = 54.08 bohr
E at K* = 0.96611 Ry
F at K* = 0.05956 Ry/bohr
g s0^2/4 at K* = 731 
K = 400 1/bohr
s0 = 399.989 bohr
E diag, asymptote = 0.995666, 0.995670 Ry
naive E0+K^2/2M = 86.43 Ry
success
```
